# Fitting the squared g tensor of a Pb1 centre from rotation planes: test program

```python
"""Result under test: for a spin-1/2 centre with H = mu_B B.g.S the resonance
field along unit vector n obeys (E/(mu_B B))^2 = n^T G n, with G = g g^T.
One rotation plane fixes 3 combinations of the 6 components of G, two planes
fix 5, any three distinct planes fix 6, and linear least squares returns them.
E: photon energy (eV); B: field (T); p = (Gxx, Gyy, Gzz, Gyz, Gzx, Gxy).
Axes x, y, z are the cubic axes; z is the normal of the (001) interface.
The model centre has rounded parameters in the rough regime of Pb1."""
import itertools
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)
MU_B = const.value('Bohr magneton in eV/T')
SPIN = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
PHOTON = 1.5e-4          # eV
SIGMA_B = 0.02e-3        # T, standard error of one line position
N_ANGLES = 18            # per plane, equally spaced over 180 degrees
X, Y, Z = np.eye(3)


def bilinear_row(u, v):
    """Coefficients of u^T G v in the six components of G."""
    u, v = np.asarray(u), np.asarray(v)
    a, b = np.moveaxis(u, -1, 0), np.moveaxis(v, -1, 0)
    return np.stack([a[0]*b[0], a[1]*b[1], a[2]*b[2], a[1]*b[2] + a[2]*b[1],
                     a[2]*b[0] + a[0]*b[2], a[0]*b[1] + a[1]*b[0]], axis=-1)


def design(n):
    return bilinear_row(n, n)


def to_matrix(p):
    p = np.asarray(p)
    return p[..., [0, 5, 4, 5, 1, 3, 4, 3, 2]].reshape(p.shape[:-1] + (3, 3))


def to_vector(s):
    return np.array([s[0, 0], s[1, 1], s[2, 2], s[1, 2], s[2, 0], s[0, 1]])


def plane(u, v, count=N_ANGLES):
    t = np.arange(count) * np.pi / count
    return np.outer(np.cos(t), u) + np.outer(np.sin(t), v)


def plane_from_normal(m, count=N_ANGLES):
    u, v = np.linalg.svd(m[None, :])[2][1:]
    return plane(u, v, count)


def resonance_field(n, g):
    """Field at which the numerically diagonalized doublet is split by PHOTON."""
    h = MU_B * np.einsum('ni,ij,jab->nab', n, g, SPIN)
    levels = np.linalg.eigvalsh(h)
    return PHOTON / (levels[:, 1] - levels[:, 0])


def squared_g(field):
    return (PHOTON / (MU_B * field))**2


def principal_g(s):
    return np.sqrt(np.linalg.eigvalsh(s))


def symmetric_root(s):
    w, v = np.linalg.eigh(s)
    return (v * np.sqrt(w)) @ v.T


# Model centre: low-g axis, then two axes twisted about it
polar, azimuth, twist = np.radians([35.0, 50.0, 10.0])
low = np.array([np.sin(polar)*np.cos(azimuth), np.sin(polar)*np.sin(azimuth), np.cos(polar)])
phi_hat = np.array([-np.sin(azimuth), np.cos(azimuth), 0.0])
theta_hat = np.cross(phi_hat, low)
mid = np.cos(twist)*phi_hat + np.sin(twist)*theta_hat
high = np.cross(low, mid)
axes = np.column_stack([low, mid, high])
g_principal = np.array([2.002, 2.006, 2.007])
G_true = (axes * g_principal**2) @ axes.T
p_true = to_vector(G_true)
hidden_rotation = Rotation.from_rotvec(np.radians(20) * np.array([1, 2, 2])/3).as_matrix()
g_true = symmetric_root(G_true) @ hidden_rotation      # a non-symmetric g matrix

# Resonance law, order of factors, and loss of the hidden rotation
n_random = rng.normal(size=(50, 3))
n_random /= np.linalg.norm(n_random, axis=1)[:, None]
B_random = resonance_field(n_random, g_true)
y_random = squared_g(B_random)
assert np.allclose(y_random, np.einsum('ni,ij,nj->n', n_random, G_true, n_random), atol=1e-11)
wrong_order = g_true.T @ g_true
assert np.max(abs(y_random - design(n_random) @ to_vector(wrong_order))) > 1e-4
assert np.allclose(B_random, resonance_field(n_random, symmetric_root(G_true)), rtol=1e-11)
B_atomic = 2 * PHOTON / const.value('Hartree energy in eV') / np.sqrt(y_random)
assert np.allclose(B_atomic * const.value('atomic unit of mag. flux density'), B_random, rtol=1e-7)

# Ranks and unseen parts for arbitrary planes
rank = np.linalg.matrix_rank
for trial in range(20):
    m = rng.normal(size=(3, 3))
    m /= np.linalg.norm(m, axis=1)[:, None]
    blocks = [design(plane_from_normal(k, 3 + trial % 4)) for k in m]
    ranks = [rank(np.vstack(blocks[:k])) for k in (1, 2, 3)]
    assert ranks == [3, 5, 6]
    unseen = np.array([to_vector(np.outer(m[0], e) + np.outer(e, m[0])) for e in np.eye(3)])
    assert rank(unseen) == 3 and np.max(abs(blocks[0] @ unseen.T)) < 1e-12
    unseen_two = to_vector(np.outer(m[0], m[1]) + np.outer(m[1], m[0]))
    assert np.max(abs(np.vstack(blocks[:2]) @ unseen_two)) < 1e-12
assert rank(design(plane(X, Y)[:2])) == 2
shared = [plane(Z, np.array([np.cos(a), np.sin(a), 0])) for a in np.radians([0, 60, 120])]
A_shared = design(np.vstack(shared))
assert rank(A_shared) == 6

# An ideal mirror plane leaves four unknowns, too many for one plane if only one site is followed
mirror_normal = (X - Y) / np.sqrt(2)
M = np.eye(3) - 2*np.outer(mirror_normal, mirror_normal)
symmetrize = np.column_stack([to_vector((to_matrix(e) + M @ to_matrix(e) @ M)/2) for e in np.eye(6)])
mirror_unknowns = rank(symmetrize, tol=1e-10)
rank_in_mirror = rank(design(plane_from_normal(mirror_normal)) @ symmetrize, tol=1e-10)
rank_interface = rank(design(plane(X, Y)) @ symmetrize, tol=1e-10)
assert (mirror_unknowns, rank_in_mirror, rank_interface) == (4, 3, 2)

# Three coordinate planes: noise-free recovery and normal matrix
plane_dirs = [plane(X, Y), plane(Y, Z), plane(Z, X)]
dirs = np.vstack(plane_dirs)
A = design(dirs)
solve = np.linalg.pinv(A)
B_true = resonance_field(dirs, g_true)
assert np.allclose(solve @ squared_g(B_true), p_true, atol=1e-11)
normal_formula = np.zeros((6, 6))
normal_formula[:3, :3] = N_ANGLES * (5*np.eye(3) + np.ones((3, 3))) / 8
normal_formula[3:, 3:] = N_ANGLES * np.eye(3) / 2
assert np.allclose(A.T @ A, normal_formula, atol=1e-12)

# Error formulas against repeated noisy experiments
sigma_y = 2 * np.mean(squared_g(B_true)) * SIGMA_B / np.mean(B_true)
cov = np.zeros((6, 6))
cov[:3, :3] = sigma_y**2 / N_ANGLES * (1.6*np.eye(3) - 0.2*np.ones((3, 3)))
cov[3:, 3:] = sigma_y**2 / N_ANGLES * 2*np.eye(3)
error_p = np.sqrt(np.diag(cov))
error_g, error_axis = np.zeros(3), np.zeros(3)
for i in range(3):
    w = bilinear_row(axes[:, i], axes[:, i])
    error_g[i] = np.sqrt(w @ cov @ w) / (2*g_principal[i])
    for j in range(3):
        if j != i:
            w = bilinear_row(axes[:, i], axes[:, j])
            error_axis[i] += w @ cov @ w / (g_principal[i]**2 - g_principal[j]**2)**2
error_axis = np.sqrt(error_axis)
noisy = B_true + SIGMA_B * rng.normal(size=(4000, len(B_true)))
p_noisy = squared_g(noisy) @ solve.T
sample_cov = np.cov(p_noisy.T)
assert np.allclose(np.sqrt(np.diag(sample_cov)), error_p, rtol=0.06)   # sampling error 1.1 %
scale = np.outer(error_p, error_p)
assert np.max(abs(sample_cov/scale - cov/scale)) < 0.12
w_noisy, v_noisy = np.linalg.eigh(to_matrix(p_noisy))
assert np.allclose(np.std(np.sqrt(w_noisy), axis=0), error_g, rtol=0.06)
overlap_cos = np.einsum('ai,tai->ti', axes, v_noisy)
rms_turn = np.sqrt(np.mean(np.clip(1 - overlap_cos**2, 0, None), axis=0))
assert np.allclose(rms_turn, error_axis, rtol=0.06)

# One simulated experiment
B_data = B_true + SIGMA_B * rng.normal(size=len(B_true))
y_data = squared_g(B_data)
p_fit = solve @ y_data
rms_residual = np.sqrt(np.sum((A @ p_fit - y_data)**2) / (len(y_data) - 6))
g_fit = principal_g(to_matrix(p_fit))
assert np.all(abs(p_fit - p_true) < 5*error_p)
assert 0.5 < rms_residual/sigma_y < 1.5
low_fit = np.linalg.eigh(to_matrix(p_fit))[1][:, 0]
low_fit = low_fit * np.sign(low_fit[2])
polar_fit = np.degrees(np.arccos(low_fit[2]))
azimuth_fit = np.degrees(np.arctan2(low_fit[1], low_fit[0]))

# A second tensor with the same curve in the interface plane
l_vec = np.array([0.004, -0.004, 0.003])
G_twin = G_true + np.outer(Z, l_vec) + np.outer(l_vec, Z)
g_twin = principal_g(G_twin)
twin_shift = abs(resonance_field(dirs, symmetric_root(G_twin)) - B_true)
assert np.max(twin_shift[:N_ANGLES]) < 1e-11
assert np.max(twin_shift[N_ANGLES:]) > 5*SIGMA_B
assert np.max(abs(g_twin - g_principal)) > 3e-4
p_min_norm = np.linalg.pinv(A[:N_ANGLES]) @ squared_g(B_true[:N_ANGLES])
assert np.max(abs(p_min_norm[2:5])) < 1e-10

# Wrong site in one plane: perfect fit, wrong tensor
half_turn_x = np.diag([1.0, -1.0, -1.0])
B_mixed = B_true.copy()
B_mixed[:N_ANGLES] = resonance_field(plane_dirs[0], half_turn_x @ g_true)
p_mixed = solve @ squared_g(B_mixed)
mixed_residual = np.max(abs(A @ p_mixed - squared_g(B_mixed)))
assert mixed_residual < 1e-11
assert np.allclose(p_mixed, p_true * np.array([1, 1, 1, 1, 1, -1]), atol=1e-11)
g_mixed = principal_g(to_matrix(p_mixed))
assert np.max(abs(g_mixed - g_principal)) > 5*np.max(error_g)
quarter = np.array([[0.0, -1, 0], [1, 0, 0], [0, 0, 1]])
site_ops = [np.linalg.matrix_power(quarter, k) @ f for k in range(4) for f in (np.eye(3), half_turn_x)]
n111 = np.ones((1, 3)) / np.sqrt(3)
right_111 = np.sort([resonance_field(n111, r @ g_true)[0] for r in site_ops])
root_mixed = symmetric_root(to_matrix(p_mixed))
wrong_111 = np.sort([resonance_field(n111, r @ root_mixed)[0] for r in site_ops])
mismatch_111 = np.max(abs(right_111 - wrong_111))
assert mismatch_111 > 5*SIGMA_B

# Neglected effects for the same numbers
line_width = 0.8e-3                                   # T, rough
site_fields = np.array([resonance_field(dirs, r @ g_true) for r in site_ops])
gap = abs(site_fields - B_true)
near = gap < line_width
crowded = np.mean(np.any(near & (gap > 1e-9), axis=0))
B_merged = np.sum(site_fields*near, axis=0) / np.sum(near, axis=0)
merge_error = np.max(abs(principal_g(to_matrix(solve @ squared_g(B_merged))) - g_principal))

mount_deg = 0.5                                       # about each axis, each plane
turns = [Rotation.from_rotvec(np.radians(mount_deg)*np.array(s)).as_matrix()
         for s in itertools.product((-1, 1), repeat=3)]
tilted = [[design(d @ r.T) @ p_true for r in turns] for d in plane_dirs]
tilt_fits = np.array([solve @ np.concatenate(c) for c in itertools.product(*tilted)])
tilt_error = np.max(abs(principal_g(to_matrix(tilt_fits)) - g_principal))

hyperfine = 15e-3                                     # T, rough 29Si splitting
B_mean = np.mean(B_true)
unit = PHOTON / B_mean
H_hf = PHOTON*np.kron(SPIN[2], np.eye(2)) + hyperfine*unit*sum(np.kron(s, s) for s in SPIN)
e = np.linalg.eigvalsh(H_hf)
hf_shift = ((e[3] + e[2] - e[1] - e[0])/2 - PHOTON) / unit
assert abs(hf_shift / (hyperfine**2/(4*B_mean)) - 1) < 1e-3

density_cm2 = 1e12                                    # rough
spacing = 1 / np.sqrt(density_cm2*1e4)
dipole_field = const.mu_0/(4*np.pi) * 2*const.value('Bohr magneton') / spacing**3
temperature = 20.0
polarization = np.tanh(PHOTON / (2*const.value('Boltzmann constant in eV/K')*temperature))

names = ['Gxx', 'Gyy', 'Gzz', 'Gyz', 'Gzx', 'Gxy']
print(f'photon energy: {PHOTON:.2e} eV')
print(f'angles per plane: {N_ANGLES}; readings: {len(dirs)}')
print(f'reading error: {SIGMA_B*1e3:.3f} mT')
print('input principal g (dimensionless):', np.round(g_principal, 4))
print('input low-g axis polar, azimuth, twist (deg):', np.round(np.degrees([polar, azimuth, twist]), 1))
print(f'site field range: {B_true.min()*1e3:.3f} to {B_true.max()*1e3:.3f} mT')
print('ranks for 1, 2, 3 planes:', *ranks)
print('mirror case: unknowns, rank mirror plane, rank interface:', mirror_unknowns, rank_in_mirror, rank_interface)
print(f'condition number, coordinate planes: {np.linalg.cond(A):.4f}')
print(f'condition number, planes sharing z: {np.linalg.cond(A_shared):.4f}')
print(f'error of one squared g: {sigma_y:.2e} (dimensionless)')
print('component: true, fitted, standard error (dimensionless)')
for k in range(6):
    print(f'  {names[k]}: {p_true[k]:.6f}, {p_fit[k]:.6f}, {error_p[k]:.1e}')
print(f'rms residual of squared g: {rms_residual:.2e} (dimensionless)')
print('principal g: fitted, standard error; axis error (deg)')
for k in range(3):
    print(f'  {g_fit[k]:.6f}, {error_g[k]:.1e}; {np.degrees(error_axis[k]):.2f}')
print(f'fitted low-g axis: polar {polar_fit:.2f}, azimuth {azimuth_fit:.2f} deg')
print('vector l of the twin tensor (dimensionless):', l_vec)
print('twin tensor principal g:', np.round(g_twin, 5))
print(f'twin largest shift, interface plane: {np.max(twin_shift[:N_ANGLES])*1e3:.1e} mT')
print(f'twin largest shift, other planes: {np.max(twin_shift[N_ANGLES:])*1e3:.3f} mT')
print(f'one-plane minimum-norm Gzz: {abs(p_min_norm[2]):.1e} (dimensionless)')
print('wrong-site fit principal g:', np.round(g_mixed, 5))
print(f'wrong-site largest residual of squared g: {mixed_residual:.1e}')
print(f'wrong-site mismatch along [111]: {mismatch_111*1e3:.3f} mT')
print(f'rough line width: {line_width*1e3:.2f} mT')
print(f'readings with another line within a width: {100*crowded:.0f} %')
print(f'principal g error if such lines merge: {merge_error:.1e}')
print(f'mounting error per axis: {mount_deg:.1f} deg; worst principal g error: {tilt_error:.1e}')
print(f'rough 29Si splitting: {hyperfine*1e3:.0f} mT; second-order shift: {hf_shift*1e3:.3f} mT')
print(f'rough defect density: {density_cm2:.0e} cm^-2; spacing: {spacing*1e9:.1f} nm')
print(f'largest dipolar field of one neighbour at this spacing: {dipole_field*1e3:.4f} mT')
print(f'spin polarization at {temperature:.0f} K: {polarization:.4f}')
print('ALL CHECKS PASSED')
```

Printed output:

```
photon energy: 1.50e-04 eV
angles per plane: 18; readings: 54
reading error: 0.020 mT
input principal g (dimensionless): [2.002 2.006 2.007]
input low-g axis polar, azimuth, twist (deg): [35. 50. 10.]
site field range: 1291.383 to 1294.015 mT
ranks for 1, 2, 3 planes: 3 5 6
mirror case: unknowns, rank mirror plane, rank interface: 4 3 2
condition number, coordinate planes: 1.4142
condition number, planes sharing z: 2.0915
error of one squared g: 1.24e-04 (dimensionless)
component: true, fitted, standard error (dimensionless)
  Gxx: 4.023560, 4.023580, 3.5e-05
  Gyy: 4.021970, 4.021996, 3.5e-05
  Gzz: 4.014559, 4.014518, 3.5e-05
  Gyz: -0.006918, -0.006943, 4.1e-05
  Gzx: -0.006319, -0.006325, 4.1e-05
  Gxy: -0.001273, -0.001283, 4.1e-05
rms residual of squared g: 1.10e-04 (dimensionless)
principal g: fitted, standard error; axis error (deg)
  2.001989, 1.2e-05; 0.16
  2.006009, 1.2e-05; 0.48
  2.007004, 1.3e-05; 0.47
fitted low-g axis: polar 34.95, azimuth 50.03 deg
vector l of the twin tensor (dimensionless): [ 0.004 -0.004  0.003]
twin tensor principal g: [2.00246 2.00599 2.00805]
twin largest shift, interface plane: 1.8e-12 mT
twin largest shift, other planes: 1.283 mT
one-plane minimum-norm Gzz: 0.0e+00 (dimensionless)
wrong-site fit principal g: [2.00219 2.00537 2.00744]
wrong-site largest residual of squared g: 3.6e-15
wrong-site mismatch along [111]: 0.274 mT
rough line width: 0.80 mT
readings with another line within a width: 96 %
principal g error if such lines merge: 3.2e-04
mounting error per axis: 0.5 deg; worst principal g error: 7.8e-05
rough 29Si splitting: 15 mT; second-order shift: 0.044 mT
rough defect density: 1e+12 cm^-2; spacing: 10.0 nm
largest dipolar field of one neighbour at this spacing: 0.0019 mT
spin polarization at 20 K: 0.0435
ALL CHECKS PASSED
```
